# Bond counting for the work of separation of ideal Si(111)

## A chain of atoms

Take \(N\) atoms in a straight line, each bonded to its nearest neighbours with energy \(\varepsilon\) per bond. Let the energy be zero when all atoms are free and far apart. The chain has \(N-1\) bonds, so

\[
E(N)=-(N-1)\varepsilon=-N\varepsilon+\varepsilon .
\]

For large \(N\) the leading term is \(-N\varepsilon\), the energy of \(N\) atoms deep inside an endless chain. The first correction, \(+\varepsilon\), does not grow with \(N\). It belongs to the two ends, each of which lacks half a bond.

Now cut the chain into pieces of \(N_1\) and \(N_2\) atoms, with \(N_1+N_2=N\). The energy needed is

\[
E(N_1)+E(N_2)-E(N)
=(-N_1\varepsilon+\varepsilon)+(-N_2\varepsilon+\varepsilon)-(-N\varepsilon+\varepsilon)=\varepsilon .
\]

The leading terms cancel because no atoms are gained or lost. The work of separation is set entirely by the first correction to the energy of a large body. For a large crystal the leading part of this work likewise comes from a correction proportional to the area of the faces. Edges can add smaller terms.

## Where a (111) plane can cut silicon

Silicon has the diamond structure: two face-centred cubic lattices, A and B, with cubic lattice parameter \(a\). Lattice B is displaced from A by \(\tfrac a4(1,1,1)\). Each A atom has four neighbours, at

\[
\tfrac a4(1,1,1),\quad \tfrac a4(1,-1,-1),\quad \tfrac a4(-1,1,-1),\quad \tfrac a4(-1,-1,1).
\]

The height of a point along the [111] direction is its scalar product with \((1,1,1)/\sqrt3\). For the four bonds this gives

\[
\frac{3a}{4\sqrt3}=\frac{\sqrt3\,a}{4}\quad\text{once},\qquad
-\frac{a}{4\sqrt3}=-\frac{\sqrt3\,a}{12}\quad\text{three times}.
\]

An A atom therefore has one bond pointing straight up across a wide gap and three slanting down across a narrow one. The two gaps add up to \(a/\sqrt3\), the spacing of successive A planes, so there are no others. The crystal is a stack of double layers: within each, atoms are tied by three bonds, and neighbouring double layers are joined by one.

The repeat vectors in the plane may be taken as \(\tfrac a2(1,-1,0)\) and \(\tfrac a2(0,1,-1)\). Their vector product is \(\tfrac{a^2}{4}(1,1,1)\), so the surface cell has area

\[
A=\frac{\sqrt3}{4}a^2 .
\]

Each cell holds one atom of a given A plane. To see this, multiply \(A\) by the spacing \(a/\sqrt3\): the result, \(a^3/4\), is the volume per atom of one face-centred cubic lattice. The number of surface atoms per area on each face is thus

\[
n=\frac1A=\frac{4}{\sqrt3\,a^2}.
\]

A flat cut through the wide gap severs one bond per surface atom. A flat cut through the narrow gap severs three. The wide-gap cut is the cheaper one, and it is the one considered from here on.

## The energy of a thick slab

Consider a slab of \(L\) complete double layers, endless in the plane. Per surface cell it contains \(2L\) atoms. It has \(3L\) bonds within the double layers and \(L-1\) bonds between them, which makes \(4L-1\) in all.

The simplest energy model gives every nearest-neighbour bond the same energy \(E_b\), whatever else happens to its atoms. The atoms are held at their bulk sites, which is the meaning of "unrelaxed". Then, per surface cell,

\[
E_L=-(4L-1)E_b=-4L\,E_b+E_b .
\]

Dividing by the number of atoms shows the approach to the bulk:

\[
\frac{E_L}{2L}=-2E_b\left(1-\frac1{4L}\right).
\]

As \(L\to\infty\), the energy per atom tends to \(-2E_b\). This fixes the meaning of \(E_b\): an atom has four bonds, each shared with one other atom, so the cohesive energy per atom is \(E_{\rm coh}=2E_b\). The correction of relative size \(1/(4L)\) comes from the two faces.

Separating the slab into \(L_1\) and \(L_2\) double layers costs

\[
E_{L_1}+E_{L_2}-E_{L_1+L_2}=E_b
\]

per cell, by the same cancellation as in the chain. The work of separation per area of joint is

\[
\boxed{W=\frac{E_b}{A}=\frac{4E_b}{\sqrt3\,a^2}}
\]

Two faces appear where there was one joint. They are equivalent, so each has surface energy \(W/2\).

## The number for silicon

Take the rounded values \(a=0.543\ \mathrm{nm}\) and \(E_b=2.3\ \mathrm{eV}\). The latter corresponds to a cohesive energy of about 4.6 eV per atom. The cell area is

\[
A=\frac{\sqrt3}{4}(0.543\ \mathrm{nm})^2=0.1277\ \mathrm{nm^2},
\]

so \(n=7.83\) atoms per \(\mathrm{nm^2}\), or \(7.83\times10^{18}\ \mathrm{m^{-2}}\). One bond is worth \(3.685\times10^{-19}\ \mathrm J\), and

\[
W=(7.832\times10^{18}\ \mathrm{m^{-2}})(3.685\times10^{-19}\ \mathrm J)
=2.89\ \mathrm{J/m^2}.
\]

This is 18.0 eV per \(\mathrm{nm^2}\). Each new face has surface energy 1.44 J/m². A narrow-gap cut would cost three times as much, 8.66 J/m².

Since \(W\) is proportional to \(E_b\) at fixed \(a\), a change of 0.1 eV in the bond energy moves it by 0.125 J/m². The second digit of the estimate is therefore only as good as the bond energy put in.

## A finite wafer

A real wafer has a rim, so the number of cut bonds is not exactly its area \(S\) divided by \(A\). The error can be bounded. Let the wafer be a disc of diameter \(D\), and let \(d\) be the longest diagonal of a surface cell. The count can be wrong only for cells that meet the rim. All of these lie in a ring reaching a distance \(d\) to either side of it, whose area is

\[
\pi\left[\left(\tfrac D2+d\right)^2-\left(\tfrac D2-d\right)^2\right]=2\pi Dd .
\]

At most \(2\pi Dd/A\) cells are affected. Relative to the leading count, \(\pi D^2/(4A)\), the error is no larger than

\[
\frac{2\pi Dd/A}{\pi D^2/(4A)}=\frac{8d}{D}.
\]

The cell is a rhombus of side \(a/\sqrt2\) with a 60° angle, so \(d=\sqrt3\,a/\sqrt2=0.67\ \mathrm{nm}\). For \(D=200\ \mathrm{mm}\) the bound is about \(3\times10^{-8}\). The rim is negligible in this count, and the energy to separate the whole ideal joint is \(WS=0.091\ \mathrm J\). The corrections that matter come from the bond energy and from rearrangement of the new faces.

## The first correction to the bond energy

The value 2.3 eV is an average over taking the crystal apart completely into free atoms. A cut removes one bond from an atom and leaves three. These need not cost the same per bond.

Let the energy of an atom depend on its number of neighbours \(z\), and call it \(\epsilon(z)\). Free atoms define the zero, so \(\epsilon(0)=0\), and the bulk requires \(\epsilon(4)=-2E_b\). The cut takes two atoms per cell from four neighbours to three. Its cost per cell is

\[
D_1=2[\epsilon(3)-\epsilon(4)],\qquad W=nD_1 .
\]

Write \(\epsilon(z)=-\tfrac z2E_b+\eta(z)\), where \(\eta\) measures the departure from bond counting and \(\eta(0)=\eta(4)=0\). Then

\[
D_1=2\left[-\tfrac32E_b+\eta(3)+2E_b\right]=E_b+2\eta(3).
\]

The slab energy becomes \(E_L=-4LE_b+D_1\). The bulk term is untouched, and the surface term changes by \(2\eta(3)\). Knowing the cohesive energy therefore does not determine the work of separation.

A simple picture shows what the sign of \(\eta(3)\) depends on. A free silicon atom has the outer configuration \(s^2p^2\). To form four equivalent bonds it is promoted to \(sp^3\). Let \(P\) be the energy cost of promotion with the four outer spins parallel. The further cost of freeing these spins to pair with those of neighbours is counted in the bonds. Suppose that each bond, measured from promoted atoms, has the same energy \(B\), and that an atom with \(z\) bonds carries a promotion energy \(p(z)\), with \(p(0)=0\) and \(p(4)=P\):

\[
\epsilon(z)=p(z)-\tfrac z2B .
\]

The bulk condition \(P-2B=-2E_b\) gives \(B=E_b+P/2\). Let \(r=P-p(3)\) be the promotion energy that an atom recovers when it loses its first bond. Then

\[
D_1=2\left[p(3)-P+\tfrac B2\right]=B-2r=E_b+\frac P2-2r .
\]

Two cases show what this says. If promotion energy is returned in equal parts, \(r=P/4\), the correction vanishes and bond counting is recovered. If none is returned at the first cut, \(r=0\), the cost is the full \(B\). Any \(r\) between these values makes the first bond dearer than the average. The picture does not exclude \(r>P/4\), which would make it cheaper. A law in which the remaining bonds strengthen as neighbours are lost, \(\epsilon(z)=-E_b\sqrt z\), meets the same two conditions and gives \(D_1=1.23\) eV, below \(E_b\). The sign of \(\eta(3)\) therefore has to come from a calculation.

For a sense of size, one can compute the Si–Si bond in disilane, \(\mathrm{H_3Si{-}SiH_3}\), with the PBE density functional and the def2-SVP basis. The Si–Si length is set to the crystal value, 0.235 nm, and the two halves are pulled apart without change of shape. With each half computed in the basis functions of the whole molecule, the cost is 3.24 eV. The promotion energy of the silicon atom at the same level is 4.14 eV, which gives

\[
B=2.30+\frac{4.14}{2}=4.37\ \mathrm{eV}.
\]

The computed bond lies between the average, 2.30 eV, and this value, as the picture expects for \(0<r<P/4\). Read through the formula, it corresponds to \(r=(4.37-3.24)/2\approx0.57\ \mathrm{eV}\), against \(P/4\approx1.04\ \mathrm{eV}\). This is only a weak check of the picture. The allowed range is about 2 eV wide, and both this range and the value of \(r\) depend on the promoted state taken as reference. The other three neighbours of each silicon atom in disilane are hydrogen. The second decimals also depend on the basis. The promotion energy rises to 4.20 eV with def2-QZVP, which makes \(B=4.40\) eV. With each half computed in its own basis functions only, the bond costs 3.29 eV with def2-SVP and 3.28 eV with def2-TZVP. A shift of 0.04 eV in the bond moves the value of \(W\) below by 0.05 J/m².

If the disilane value is carried over to the surface, the correction is \(2\eta(3)=3.24-2.30=0.94\ \mathrm{eV}\), and

\[
W\approx n(2.30+0.94)\ \mathrm{eV}=4.07\ \mathrm{J/m^2}.
\]

The increase is about 41 percent of the leading estimate. No small parameter controls this correction, in contrast to the rim term. The value 4.07 J/m² is a gauge taken from a small molecule with an approximate functional and a small basis, not a calculated work of separation for Si(111).

## When the new faces rearrange

Relaxation acts in the other direction: atoms that are free to move can only lower the energy of the separated faces. After heating, Si(111) can form a reconstruction whose cell covers 49 ideal surface cells. A face freshly cleaved at room temperature rearranges differently and keeps one dangling bond per surface atom, so the count below does not apply to it. The ideal surface has 49 dangling bonds in that area, while the reconstructed one has 19: 12 on adatoms, 6 on rest atoms and 1 at the corner hole.

Within bond counting, the excess energy of a surface over the same number of bulk atoms is \(\tfrac12E_b\) per missing neighbour, so it is proportional to the number of dangling bonds. If both faces reconstruct and the strain of the new bonds is ignored, the energy difference between the separated and joined states falls to

\[
\frac{19}{49}\,W=1.12\ \mathrm{J/m^2}.
\]

Strain raises the energy, so this is a floor within the average-bond model and not an estimate of the reconstructed value. It leaves room for rearrangement to matter as much as the correction to the bond energy, with the opposite sign, but does not fix the size of the effect.

Temperature is a smaller matter. An energy \(kT\) for each of the two surface atoms per cut bond amounts to 0.065 J/m² at 300 K, about 2 percent of \(W\). This is a scale for thermal effects, not a calculated free energy.

## Other faces

The same counting applies to other flat cuts. Diamond has 8 atoms per volume \(a^3\), so a layer spacing \(h\) means \(8h/a^3\) atoms per area in each layer.

Along [100] the layers are \(a/4\) apart and hold \(2/a^2\) atoms per area. Each atom has two bonds up and two down, so any cut between layers severs \(4/a^2\) bonds per area. Along [110] the spacing is \(a/(2\sqrt2)\) and the layer density is \(2\sqrt2/a^2\). Two of each atom's bonds lie in the layer, one points up and one down, so a cut severs \(2\sqrt2/a^2\). For (111) the wide-gap value is \(4/(\sqrt3a^2)\approx2.31/a^2\).

With the same \(E_b\) and \(a\), the works of separation are 2.9 J/m² for (111), 3.5 J/m² for (110) and 5.0 J/m² for (100). Among these three flat cuts (111) is the cheapest in this model, because its bonds are gathered in the narrow gaps and leave the wide ones sparsely crossed.

## Beside a real wafer joint

The lattice parameter and bond energy used here belong to silicon, but a joint between two wafers need not be perfect. Two wafers with hydrophilic surfaces, pressed together at room temperature, hold with roughly 0.1 J/m². That is only a few percent of the ideal 2.89 J/m². The assumption that fails is that silicon bonds have re-formed across the whole interface: such surfaces carry oxide and adsorbed water, and they may touch over only part of their area. For wafers with (100) faces the ideal value to compare with is 5.00 J/m² instead. A measured separation energy can also include energy dissipated while the joint opens, which is no part of \(W\). The bond count is thus a reference scale for a fully re-formed crystal, and not a prediction for a particular bonding process. The main values are collected in the numerical output.

## Numbers as computed

```
lattice parameter (input): 0.543 nm
average bond energy (input): 2.30 eV
cohesive energy implied, two bonds per atom: 4.60 eV
bond length: 0.2351 nm
wide (111) layer gap: 0.2351 nm
narrow (111) layer gap: 0.0784 nm
area of surface cell: 0.12767 nm2
surface atom density: 7.832 per nm2
surface atom density: 7.832e+14 per cm2
cut bonds per cell, wide gap: 1
cut bonds per cell, narrow gap: 3
energy of one bond: 3.6850e-19 J
work of separation W(111): 2.886 J/m2
work of separation W(111): 18.01 eV/nm2
W from slab with missing half-bonds: 2.886 J/m2
surface energy of each face: 1.443 J/m2
W for narrow-gap cut: 8.66 J/m2
work of separation W(110): 3.535 J/m2
work of separation W(100): 4.999 J/m2
change of W per 0.1 eV in bond energy: 0.125 J/m2
wafer diameter (input): 200 mm
energy to separate whole wafer: 0.0907 J
Si-H length in disilane (input): 0.148 nm
PBE frozen-fragment Si-Si bond, disilane: 3.24 eV
PBE promotion energy of Si atom: 4.14 eV
bond energy from promoted atoms: 4.37 eV
W if disilane bond value is used: 4.07 J/m2
dangling bonds in 7x7 cell: 19 of 49
strain-free 7x7 floor of W: 1.12 J/m2
temperature (input): 300 K
thermal scale, kT per surface atom: 0.065 J/m2
rough hydrophilic joint (input): 0.1 J/m2
rough hydrophilic joint / W: 3.5 percent
```
